\section*{Appendix: Interaction parameters from limiting activity coefficients}

A solvent $A$ contains small amounts of two solutes, $X$ and $B$. Mole fractions are written $x_i$, and temperature $T$ and pressure are fixed. The activity coefficient $\gamma_i$ refers to pure $i$ on the same quasi-lattice as the solution, so that
\begin{equation}
\mu_i=\mu_i^{0}+k_BT\ln(\gamma_i x_i),\qquad \gamma_i=1 \text{ for pure } i .
\label{eq:mu}
\end{equation}
The limiting activity coefficient of $X$ at infinite dilution in pure $A$ is $\gamma_{X(A)}$, and $\gamma_{B(A)}$ and $\gamma_{X(B)}$ are defined likewise. The interaction parameter is the slope
\begin{equation}
\varepsilon_X^B=\left.\frac{\partial\ln\gamma_X}{\partial x_B}\right|_{x_X,\,x_B\to0},
\label{eq:def}
\end{equation}
taken with $x_X$ held fixed while $B$ replaces $A$. The problems below express this slope through the three limiting coefficients.

The model has these premises. Every atom occupies one site of a lattice on which each site has $Z$ nearest neighbours. Each nearest-neighbour contact $i$--$j$ has an energy $e_{ij}$ that does not depend on composition. Mixing leaves the volume unchanged. The entropy is that of the quasichemical pair approximation, written out in Problem 1.

\subsection*{Problem 1: Activity coefficients from pair statistics}

Let $y_{ij}$ be the probability that a contact, read in a random direction, has $i$ at its first end and $j$ at its second. Then $y_{ij}=y_{ji}$ and $\sum_j y_{ij}=x_i$. The quasichemical entropy per site is
\begin{equation}
\frac{S}{k_B}=(Z-1)\sum_i x_i\ln x_i-\frac Z2\sum_{ij}y_{ij}\ln y_{ij}.
\label{eq:S}
\end{equation}
Find the equilibrium $y_{ij}$ and the activity coefficients.

\paragraph{Solution.} There are $Z/2$ contacts per site. Subtracting the energies of the pure components leaves the mixing energy
\begin{equation}
U=\frac Z2\sum_{ij}y_{ij}w_{ij},\qquad w_{ij}=e_{ij}-\tfrac12(e_{ii}+e_{jj}),
\label{eq:U}
\end{equation}
because $\sum_{ij}y_{ij}(e_{ii}+e_{jj})/2=\sum_i x_ie_{ii}$. With no volume change, the Gibbs energy of mixing per site is $g=U-TS$.

At fixed composition, $g$ is a convex function of the $y_{ij}$ and the constraints are linear, so a stationary point is the minimum. With a multiplier $Z\lambda_i$ for each constraint $\sum_jy_{ij}=x_i$, stationarity of $g/k_BT$ reads
\begin{equation}
\ln y_{ij}+1+\frac{w_{ij}}{k_BT}-\lambda_i-\lambda_j=0 .
\end{equation}
Setting $\varphi_i=\exp(\lambda_i-\tfrac12)$ gives
\begin{equation}
y_{ij}=K_{ij}\varphi_i\varphi_j,\qquad K_{ij}=e^{-w_{ij}/k_BT},\qquad
\varphi_i\sum_jK_{ij}\varphi_j=x_i .
\label{eq:phi}
\end{equation}
Here $K_{ii}=1$ and $K_{ij}=K_{ji}$. Since $\ln y_{ij}+w_{ij}/k_BT=\ln\varphi_i+\ln\varphi_j$, the minimum value is
\begin{equation}
\frac g{k_BT}=\sum_i x_i m_i,\qquad m_i=\ln x_i+Z\ln\frac{\varphi_i}{x_i}.
\label{eq:g}
\end{equation}

The $m_i$ are the chemical potentials of mixing, in units of $k_BT$, if they satisfy the Gibbs--Duhem relation $\sum_i x_i\,dm_i=0$. From Eq.~\eqref{eq:g} and $\sum_i dx_i=0$,
\begin{equation}
\sum_i x_i\,dm_i=Z\sum_i x_i\,d\ln\varphi_i .
\end{equation}
Summing the last relation of Eq.~\eqref{eq:phi} over $i$ gives $\sum_{ij}K_{ij}\varphi_i\varphi_j=1$. Its differential is $2\sum_i x_i\,d\ln\varphi_i=0$, so the Gibbs--Duhem relation holds. Comparison with Eq.~\eqref{eq:mu} yields
\begin{equation}
\gamma_i=\left(\frac{\varphi_i}{x_i}\right)^{Z},\qquad
\gamma_i^{-1/Z}=\sum_jK_{ij}\,x_j\,\gamma_j^{1/Z}.
\label{eq:gamma}
\end{equation}
The second form follows from the first and Eq.~\eqref{eq:phi}. It remains finite as $x_i\to0$.

\subsection*{Problem 2: A dilute solute in a mixed solvent}

Let $X$ be infinitely dilute in a mixture of $A$ and $B$. Eliminate the contact energies of $X$ in favour of its limiting activity coefficients in pure $A$ and pure $B$.

\paragraph{Solution.} In pure $A$, $x_A=\gamma_A=1$, and Eq.~\eqref{eq:gamma} for $i=X$ reduces to $\gamma_{X(A)}^{-1/Z}=K_{AX}$. The same step for the other pairs gives
\begin{equation}
K_{AX}=\gamma_{X(A)}^{-1/Z},\qquad K_{XB}=\gamma_{X(B)}^{-1/Z},\qquad K_{AB}=\gamma_{B(A)}^{-1/Z}.
\label{eq:K}
\end{equation}
In the mixture $x_X\to0$, so the sum in Eq.~\eqref{eq:gamma} has two terms:
\begin{equation}
\gamma_X^{-1/Z}=x_A\left[\frac{\gamma_A}{\gamma_{X(A)}}\right]^{1/Z}
+x_B\left[\frac{\gamma_B}{\gamma_{X(B)}}\right]^{1/Z}.
\label{eq:mix}
\end{equation}
The coefficients $\gamma_A$ and $\gamma_B$ are those of the binary solvent without $X$.

\subsection*{Problem 3: The interaction parameter}

Differentiate Eq.~\eqref{eq:mix} at $x_B\to0$ to obtain $\varepsilon_X^B$.

\paragraph{Solution.} Write $g_i=\gamma_i^{1/Z}$ and let a prime denote $d/dx_B$ at $x_B=0$, with $x_A=1-x_B$. The change of $g_A$ is needed first. Equation~\eqref{eq:gamma} for $i=A$ reads
\begin{equation}
1=g_A\left[(1-x_B)g_A+K_{AB}x_Bg_B\right].
\end{equation}
Its derivative at $x_B=0$, where $g_A=1$ and $g_B=1/K_{AB}$, is
\begin{equation}
0=2g_A'-1+K_{AB}g_B=2g_A' .
\label{eq:raoult}
\end{equation}
Thus $\gamma_A$ has zero initial slope. Equation~\eqref{eq:mix} then gives
\begin{equation}
\left(\gamma_X^{-1/Z}\right)'=-\gamma_{X(A)}^{-1/Z}
+\left[\frac{\gamma_{B(A)}}{\gamma_{X(B)}}\right]^{1/Z}.
\end{equation}
By the chain rule the left side equals $-\gamma_{X(A)}^{-1/Z}\,\varepsilon_X^B/Z$. Multiplication by $-Z\gamma_{X(A)}^{1/Z}$ yields the Alcock--Richardson estimate
\begin{equation}
\varepsilon_X^B=Z\left(1-q^{1/Z}\right),\qquad
q=\frac{\gamma_{X(A)}\,\gamma_{B(A)}}{\gamma_{X(B)}} .
\label{eq:AR}
\end{equation}
By Eq.~\eqref{eq:K}, $q^{1/Z}=K_{XB}/(K_{AX}K_{AB})$. This expression is unchanged when $X$ and $B$ are interchanged, so the model obeys $\varepsilon_X^B=\varepsilon_B^X$.

\subsection*{Problem 4: Self-interaction}

Find $\varepsilon_X^X$, the initial slope of $\ln\gamma_X$ against $x_X$ in the binary solution $A$--$X$.

\paragraph{Solution.} Now the contacts $X$--$X$ enter, with $K_{XX}=1$. Equation~\eqref{eq:gamma} for $i=X$ is
\begin{equation}
\frac1{g_X}=K_{AX}(1-x_X)g_A+x_Xg_X .
\end{equation}
At $x_X=0$ one has $g_A=1$ and $g_X=1/K_{AX}$, and $dg_A/dx_X=0$ by the argument of Eq.~\eqref{eq:raoult}. Differentiation gives
\begin{equation}
-\frac1{g_X^{2}}\frac{dg_X}{dx_X}=-K_{AX}+g_X .
\end{equation}
Multiplying by $-Zg_X$ and using $K_{AX}g_X=1$,
\begin{equation}
\varepsilon_X^X=Z\left(1-g_X^2\right)=Z\left[1-\gamma_{X(A)}^{2/Z}\right].
\label{eq:self}
\end{equation}
This is Eq.~\eqref{eq:AR} with $B=X$, because $\gamma_{X(X)}=1$.

\subsection*{Problem 5: Neighbours, upper bound and large coordination}

Relate $\varepsilon_X^B$ to the number of $B$ atoms next to an $X$ atom. Show that $\varepsilon_X^B<Z$, and find the limit $Z\to\infty$ at fixed limiting activity coefficients.

\paragraph{Solution.} An $X$ atom has on average $n_B=Zy_{XB}/x_X$ neighbours of kind $B$. To first order in $x_B$, Eqs.~\eqref{eq:phi} and \eqref{eq:K} give
\begin{equation}
n_B=Zx_B\,\frac{K_{XB}}{K_{AX}K_{AB}}=Zx_B\,q^{1/Z}=\left(Z-\varepsilon_X^B\right)x_B .
\label{eq:nB}
\end{equation}
A random arrangement has $Zx_B$ such neighbours, so $\varepsilon_X^B x_B$ is the number missing around $X$. Since $q^{1/Z}$ is positive, $\varepsilon_X^B<Z$ for every choice of contact energies.

The definitions of $K_{ij}$ and $w_{ij}$ turn the same factor into
\begin{equation}
q^{1/Z}=e^{-\delta/k_BT},\qquad \delta=e_{XB}+e_{AA}-e_{AX}-e_{AB}.
\label{eq:delta}
\end{equation}
Here $\delta$ is the energy change when one contact $A$--$X$ and one contact $A$--$B$ are replaced by $X$--$B$ and $A$--$A$. A positive $\delta$ gives a positive $\varepsilon_X^B$.

For large $Z$ at fixed $q$, $q^{1/Z}=1+(\ln q)/Z+O(Z^{-2})$, hence
\begin{equation}
\lim_{Z\to\infty}\varepsilon_X^B=-\ln q
=\ln\gamma_{X(B)}-\ln\gamma_{X(A)}-\ln\gamma_{B(A)} .
\label{eq:reg}
\end{equation}
This can be compared with a regular solution, whose excess Gibbs energy per atom is $k_BT\sum_{i<j}\alpha_{ij}x_ix_j$. For $x_X\to0$ its activity coefficient obeys
\begin{equation}
\ln\gamma_X=\alpha_{AX}x_A+\alpha_{XB}x_B-\alpha_{AB}x_Ax_B .
\end{equation}
The slope at $x_B=0$ is $\alpha_{XB}-\alpha_{AX}-\alpha_{AB}$. Each $\alpha_{ij}$ is the logarithm of the corresponding limiting activity coefficient, so the slope is the right side of Eq.~\eqref{eq:reg}.

The inequality $e^u\ge1+u$ with $u=(\ln q)/Z$ shows further that $\varepsilon_X^B\le-\ln q$. At finite $Z$ the quasichemical value therefore does not exceed the regular-solution value.

\subsection*{Problem 6: A solute supplied by a gas}

Let $X$ be nitrogen, dissolved as single atoms from N$_2$ gas. Its solubility, as a mole fraction, is $s_A$ in pure liquid $A$ and $s_B$ in pure liquid $B$, at the same temperature and gas pressure. Both solubilities are taken small enough for the limiting activity coefficients to apply. Express $q$ through them, and find the solubility $s$ in the mixed solvent.

\paragraph{Solution.} Equilibrium with the gas requires $\mu_{\mathrm N}=\tfrac12\mu_{\mathrm N_2}$. The gas is in the same state in both cases, so by Eq.~\eqref{eq:mu} the product $\gamma_{\mathrm N}x_{\mathrm N}$ is also the same:
\begin{equation}
\gamma_{\mathrm N(A)}s_A=\gamma_{\mathrm N(B)}s_B,\qquad
q=\gamma_{B(A)}\,\frac{s_B}{s_A}.
\label{eq:gas}
\end{equation}
The reference potential $\mu_{\mathrm N}^0$ of pure nitrogen on the quasi-lattice has cancelled. It does not cancel in Eq.~\eqref{eq:self}, which contains $\gamma_{\mathrm N(A)}$ alone, so the two solubilities do not determine $\varepsilon_{\mathrm N}^{\mathrm N}$.

In the mixed solvent $\gamma_{\mathrm N}s=\gamma_{\mathrm N(A)}s_A$. With $x_i\gamma_i^{1/Z}=\varphi_i$, Eq.~\eqref{eq:mix} becomes
\begin{equation}
s=s_A\left[\varphi_A+\varphi_B\left(\frac{s_B}{s_A}\right)^{1/Z}\right]^{Z}.
\label{eq:sol}
\end{equation}
For the binary solvent, put $y=y_{AB}$. Equation~\eqref{eq:phi} gives $y^2=K_{AB}^2(x_A-y)(x_B-y)$. The root that vanishes with $x_B$ is
\begin{equation}
y=\frac{2x_Ax_B}{1+\sqrt{1+4x_Ax_B\left(K_{AB}^{-2}-1\right)}},
\label{eq:y}
\end{equation}
and then $\varphi_A=\sqrt{x_A-y}$ and $\varphi_B=y/(K_{AB}\varphi_A)$. Since $s$ is inversely proportional to $\gamma_{\mathrm N}$, the initial slope of $\ln s$ against $x_B$ is $-\varepsilon_{\mathrm N}^B$.

\subsection*{Problem 7: Nitrogen in liquid iron with cobalt added}

Apply the result to a model Fe--Co melt at 1873~K. Its assumed parameters are a coordination $Z=$ 10, a nitrogen solubility of 0.2 atomic percent in liquid Fe and of 0.02 atomic percent in liquid Co at the same gas pressure, and a limiting activity coefficient $\gamma_{\mathrm{Co(Fe)}}=$ 1.1. Find $\varepsilon_{\mathrm N}^{\mathrm{Co}}$, the contact energy $\delta$, and the nitrogen solubility at $x_{\mathrm{Co}}=$ 0.1.

\paragraph{Solution.} With $A=\mathrm{Fe}$ and $B=\mathrm{Co}$, Eq.~\eqref{eq:gas} gives $q=$ 0.110. The interaction parameter follows from Eq.~\eqref{eq:AR}:
\begin{equation}
\varepsilon_{\mathrm N}^{\mathrm{Co}}
=Z\left\{1-\left[\gamma_{\mathrm{Co(Fe)}}\frac{s_{\mathrm{Co}}}{s_{\mathrm{Fe}}}\right]^{1/Z}\right\}
=\text{1.98} .
\end{equation}
It is positive, so cobalt raises the activity coefficient of nitrogen in this model and lowers its solubility at fixed gas pressure. The regular-solution value from Eq.~\eqref{eq:reg} is 2.21, which is larger, as the inequality of Problem 5 requires.

The choice of coordination can be tested by keeping $q$ and changing $Z$:

\begin{center}
\begin{tabular}{lc}
$Z$ & $\varepsilon_{\mathrm N}^{\mathrm{Co}}$\\ \hline
8 & 1.93\\
10 & 1.98\\
12 & 2.02\\
$\infty$ & 2.21
\end{tabular}
\end{center}

Equation~\eqref{eq:delta} gives $\delta=-(k_BT/Z)\ln q=$ 35.6~meV. By Eq.~\eqref{eq:nB}, the number of Co neighbours of a nitrogen atom in the dilute limit is 0.802 times the random number.

At $x_{\mathrm{Co}}=$ 0.1, Eqs.~\eqref{eq:sol} and \eqref{eq:y} give a solubility of 0.164 atomic percent. The linear law $\ln s=\ln s_{\mathrm{Fe}}-\varepsilon_{\mathrm N}^{\mathrm{Co}}x_{\mathrm{Co}}$ gives 0.164 atomic percent. The two values differ by less than 1\%, so at this composition the single parameter $\varepsilon_{\mathrm N}^{\mathrm{Co}}$ reproduces the model's solubility to that accuracy.